Polarisation sheet charge and internal field of an In0.2Ga0.8N well in GaN

PROBLEM

A superlattice of In0.2Ga0.8N wells (index W) and GaN barriers (index B) is grown on a thick, relaxed GaN buffer. All layers are wurtzite crystals with their c axis along the growth direction n, which points from the buffer to the free top surface. The interfaces are coherent (pseudomorphic): every layer has the in-plane lattice constant of relaxed GaN. There is no free charge, and the potential repeats after each period of one well and one barrier.

Conventions. Axis 3 is the +c axis, [0 0 0 1], and here n = +c. Positive components of the polarisation P and of the field E point along +c. S1 = S2 are the in-plane strains, S3 is the strain along c, and T3 is the normal stress along c. Tensile strain and stress are positive, and shear strains are zero. The linear constitutive equations are

T3 = 2 c13 S1 + c33 S3 − e33 E3
D3 = P_sp + 2 e31 S1 + e33 S3 + ε0 κ_S E3

Here P_sp is the spontaneous polarisation of the unstrained crystal, and κ_S is the dielectric constant at fixed strain. Polarisation means dipole moment per volume of the strained crystal, and e31 and e33 describe its change with strain. The polarisations of both solids are counted from one common reference, so that their difference gives the interface charge.

Data

Layer thicknesses in the strained state: L_W = 3 nm, L_B = 10 nm.

Lattice constants, assumed: a(GaN) = 3.19 Å and a(InN) = 3.54 Å, with linear interpolation in the indium fraction x = 0.2.

Elastic constants of the well, assumed: c13 = 100 GPa, c33 = 360 GPa.

Piezoelectric constants of the well, assumed: e31 = −0.5 C/m², e33 = 0.8 C/m².

Spontaneous polarisations, assumed: P_sp,W = −0.036 C/m², P_sp,B = −0.034 C/m².

Dielectric constant of the well along c, assumed: κ_W = 11.

Dielectric constant of GaN along c: κ_B = 10.4 at 300 K (compiled value, Ioffe Institute).

Both dielectric constants are used for fixed in-plane strain and zero normal stress.

Questions

(a) Find the strains S1 and S3 of the well at zero field. [3 marks]
(b) Derive the piezoelectric polarisation of the well and evaluate it. [4 marks]
(c) Derive the polarisation sheet charge at the lower and upper interfaces of the well. Evaluate both, and separate the spontaneous and piezoelectric parts. [5 marks]
(d) Find the fields in well and barrier, and the change of electron potential energy across the well. [6 marks]
(e) The same layer sequence is grown with n = −c. What changes? [2 marks]

SOLUTION

(a) Strains of the well

Linear interpolation gives the lattice constant of the relaxed well material:

a_W = (1 − x) a(GaN) + x a(InN) = 3.26 Å.

Coherent growth imposes the lattice constant of GaN. The strain is referred to the relaxed lattice constant of the layer itself:

S1 = [a(GaN) − a_W] / a_W = (3.19 Å − 3.26 Å) / 3.26 Å = −0.0215.

The negative sign means in-plane compression.

The second condition comes from mechanical equilibrium. Without body forces, and with stresses that vary along the growth direction alone, dT3/dz = 0. The top surface is free, so T3 = 0 there, and therefore T3 = 0 in every layer, including the buried well. At E3 = 0 the first constitutive equation becomes

0 = 2 c13 S1 + c33 S3,

and hence

S3 = −2 (c13/c33) S1.

With c13/c33 = 100 GPa / 360 GPa = 0.278,

S3 = −2 × 0.278 × (−0.0215) = 0.0119.

The well is extended along c. As a check, the two stress terms are 2 c13 S1 = −4.29 GPa and c33 S3 = 4.29 GPa, which cancel.

(b) Piezoelectric polarisation

A field along c also changes S3. It is therefore retained in the condition T3 = 0:

S3 = −2 (c13/c33) S1 + e33 E3 / c33.

Insertion into the equation for D3 gives

D3 = P_sp + 2 S1 (e31 − e33 c13/c33) + (ε0 κ_S + e33²/c33) E3.

This has the form D3 = P + ε0 κ E3, with

P = P_sp + P_pz,
P_pz = 2 S1 (e31 − e33 c13/c33),
κ = κ_S + e33² / (ε0 c33).

P is the polarisation at zero field. The strain produced by the field is contained in κ, which is the dielectric constant specified in the data. It must not be added a second time.

The bracket in P_pz is

e31 − e33 c13/c33 = −0.5 C/m² − 0.8 C/m² × 0.278 = −0.722 C/m².

Both terms are negative, so the extension along c reinforces the effect of the in-plane compression. The result is

P_pz = 2 × (−0.0215) × (−0.722 C/m²) = 0.0310 C/m².

It is positive and points along +c, from the buffer to the surface.

(c) Sheet charge at the interfaces

The bound charge density of a polarisation that varies along n is ρ = −dP_n/dz, where P_n = P·n and z increases along n. Integration through an interface, from the lower material to the upper material, gives the charge per area:

σ = −∫ (dP_n/dz) dz = P_n(lower) − P_n(upper) = (P_lower − P_upper)·n.

The integral depends on the two end values alone, so the shape of the transition between them does not enter.

The barriers have the in-plane lattice constant of relaxed GaN. Their in-plane strain is zero, and at zero field S3 is zero as well. Their polarisation is thus purely spontaneous:

P_B = P_sp,B = −0.034 C/m².

For the well,

P_W = P_sp,W + P_pz = −0.036 C/m² + 0.0310 C/m² = -0.0050 C/m².

At the lower interface the barrier is the lower material and the well is the upper material:

σ_low = P_B − P_W = (P_sp,B − P_sp,W) − P_pz.

The two parts are

spontaneous: P_sp,B − P_sp,W = 0.0020 C/m²,
piezoelectric: −P_pz = -0.0310 C/m².

They have opposite signs, and the piezoelectric part has the larger magnitude. Their sum is

σ_low = -0.0290 C/m².

Division of the magnitude by the elementary charge q gives

|σ_low| / q = 1.81 × 10¹³ cm⁻².

At the upper interface the two materials exchange places:

σ_up = P_W − P_B = −σ_low = 0.0290 C/m².

The well therefore has a negative sheet at its lower interface and a positive sheet of equal magnitude at its upper interface. These are the charges of the zero-field polarisation; the polarisation induced by the field enters part (d) through κ.

(d) Fields and potential energy

Without free charge, D3 has the same value on both sides of an interface:

ε0 κ_B E_B + P_B = ε0 κ_W E_W + P_W.

With σ_low = P_B − P_W this becomes

ε0 (κ_W E_W − κ_B E_B) = σ_low.

The potential repeats after one period, so the voltages across well and barrier add up to zero:

E_W L_W + E_B L_B = 0, or E_B = −E_W L_W / L_B.

Elimination of E_B gives

E_W = σ_low / [ε0 (κ_W + κ_B L_W/L_B)].

The effective dielectric constant in the denominator is

κ_W + κ_B L_W/L_B = 11 + 10.4 × (3 nm / 10 nm) = 14.1.

With ε0 = 8.854 × 10⁻¹² F/m,

E_W = (-0.0290 C/m²) / (8.854 × 10⁻¹² F/m × 14.1) = −2.32 × 10⁸ V/m = −0.232 V/nm.

The unit follows from 1 F = 1 C/V: (C/m²)/(F/m) = V/m. For the barrier,

E_B = −(−0.232 V/nm) × (3 nm / 10 nm) = 0.0696 V/nm.

The field in the well points from the positive upper sheet to the negative lower sheet, that is, towards the buffer. The field in the barrier points towards the surface.

A check with the displacement uses each side separately:

well: ε0 κ_W E_W + P_W = -0.0276 C/m²,
barrier: ε0 κ_B E_B + P_B = -0.0276 C/m².

The two values agree, as required.

The electrostatic potential changes from the lower to the upper interface of the well by

φ_up − φ_low = −E_W L_W = −(−0.232 V/nm) × 3 nm = 0.696 V.

An electron has the charge −q. Its electrostatic potential energy changes by

U_up − U_low = q E_W L_W = −0.696 eV.

The electrostatic energy of an electron in the well is thus lowest at the upper interface, next to the positive sheet. For a hole the sign is reversed, and its electrostatic energy is lowest at the lower interface.

The limit of thick barriers provides another check of the formula. For L_B → ∞ at fixed L_W, the field tends to σ_low/(ε0 κ_W) = −0.298 V/nm. Its magnitude exceeds that of E_W above, because the finite barrier adds the positive term κ_B L_W/L_B to the denominator.

(e) Growth with n = −c

The strains are unchanged, since the lattice mismatch and the condition T3 = 0 do not depend on the sense of the c axis. The components of P along +c are unchanged as well, but their projections on n change sign. Hence

σ_low = (P_B − P_W)·n = 0.0290 C/m²,
σ_up = -0.0290 C/m².

The field component along n in the well becomes 0.232 V/nm and now points towards the surface. The magnitude of the energy change is the same, but the electrostatic energy of an electron is lowest at the lower interface.

Result: for n = +c, the model well has σ_low = -0.0290 C/m², σ_up = 0.0290 C/m² and E_W = −0.232 V/nm.